# Radial diffusion of a vacancy filament and its retention time: verification in Python

```python
"""
Result under test: vacancies that start uniformly inside a cylinder of radius a
and diffuse radially with constant D have the axial concentration
    C(0,t)/C0 = 1 - exp(-a^2/(4 D t)),
so a retention time t_R, at which C(0,t_R) = f C0, gives
    D = a^2 / (4 t_R ln(1/(1-f))).
Dimensionless variables: radius in units of a, tau = D t/a^2, C in units of C0.
The independent road is a finite-volume solution of the radial equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc, expit, i0e, i1e, ive


def axial_law(tau):
    return -np.expm1(-1.0 / (4.0 * tau))


def diffusivity(radius, time, fraction):
    return radius**2 / (4.0 * time * np.log(1.0 / (1.0 - fraction)))


nodes, weights = np.polynomial.legendre.leggauss(200)
source_r = 0.5 * (nodes + 1.0)
source_w = 0.5 * weights


def profile(r, tau):
    """Superposition of point sources over the unit disc, by quadrature."""
    r = np.atleast_1d(r)[:, None]
    kernel = np.exp(-(r - source_r)**2 / (4 * tau)) * i0e(r * source_r / (2 * tau))
    return (kernel * source_r) @ source_w / (2 * tau)


class RadialSolver:
    """Finite volumes with a reflecting outer wall, exact in time."""

    def __init__(self, wall, cells_per_radius):
        h = 1.0 / cells_per_radius
        count = int(round(wall * cells_per_radius))
        edges = h * np.arange(count + 1)
        self.r = edges[:-1] + h / 2
        outer = edges[1:].copy()
        outer[-1] = 0.0
        diagonal = -(edges[:-1] + outer) / (self.r * h**2)
        off = edges[1:-1] / (np.sqrt(self.r[:-1] * self.r[1:]) * h**2)
        self.rates, self.modes = eigh_tridiagonal(diagonal, off)
        self.root = np.sqrt(self.r)
        self.step = (self.r < 1.0).astype(float)

    def evolve(self, tau, initial=None):
        start = self.step if initial is None else initial
        amplitude = self.modes.T @ (self.root * start)
        return self.modes @ (np.exp(self.rates * tau) * amplitude) / self.root

    def axis(self, tau, initial=None):
        c = self.evolve(tau, initial)
        return (9 * c[0] - c[1]) / 8


solver = RadialSolver(16, 50)

# Axial law and full profile against the differential equation
for tau in (0.15, 0.5, 1.0, 3.0):
    assert abs(solver.axis(tau) - axial_law(tau)) < 1e-3
    assert np.max(np.abs(solver.evolve(tau) - profile(solver.r, tau))) < 1e-3

# Radial gradient against finite differences; conserved vacancy number
for tau in (0.1, 0.36, 1.0):
    r = np.array([0.3, 0.8, 1.2, 2.0])
    d = 1e-4
    numeric = (profile(r + d, tau) - profile(r - d, tau)) / (2 * d)
    formula = -np.exp(-(r - 1)**2 / (4 * tau)) * i1e(r / (2 * tau)) / (2 * tau)
    assert np.allclose(numeric, formula, atol=1e-6)
    r_grid = np.linspace(0, 14, 4001)
    total = trapezoid(2 * r_grid * profile(r_grid, tau), r_grid)
    assert abs(total - 1) < 1e-4


# Recover a known D from simulated failure times
def simulated_failure(fraction):
    return brentq(lambda tau: solver.axis(tau) - fraction, 0.05, 4.0)


for fraction in (0.3, 0.5, 0.7):
    recovered = diffusivity(1.0, simulated_failure(fraction), fraction)
    assert abs(recovered - 1) < 3e-3

# Example: rough typical values for a hafnium-oxide memory cell
a = 2.5                 # nm
height = 5.0            # nm
half_width = 20.0       # nm
t_ret = 1.0e5           # s
f = 0.5
T_bake = const.zero_Celsius + 250.0
T_use = const.zero_Celsius + 85.0
D = diffusivity(a, t_ret, f)            # nm^2/s
tau_ret = D * t_ret / a**2
log_term = np.log(1 / (1 - f))

# Sensitivity to the failure fraction, from simulated failures
slope = -1 / ((1 - f) * log_term)
slope_sim = np.log(simulated_failure(f + 0.01) / simulated_failure(f - 0.01)) / 0.02
assert abs(slope_sim / slope - 1) < 0.01

# The conducting core disappears when the axis reaches the threshold
before = solver.evolve(0.97 * tau_ret)
after = solver.evolve(1.03 * tau_ret)
assert before[0] > f and np.all(after < f)


def core_radius(time_ratio):
    return a * brentq(lambda r: profile(r, time_ratio * tau_ret)[0] - f, 0, 3)


core_half, core_late = core_radius(0.5), core_radius(0.9)
assert a > core_half > core_late > 0

# Side wall: same mesh, near and distant walls
near_wall = RadialSolver(half_width / a, 50)
assert abs(near_wall.axis(tau_ret) - solver.axis(tau_ret)) < 1e-9


# Absorbing electrodes: slab factor at half height, series and images
def slab_factor(Dt):
    k = np.arange(60)
    odd = 2 * k + 1
    return 4 / np.pi * np.sum((-1.0)**k / odd * np.exp(-(odd * np.pi / height)**2 * Dt))


k = np.arange(30)
images = 1 - 2 * np.sum((-1.0)**k * erfc((2 * k + 1) * height / (4 * np.sqrt(D * t_ret))))
slab = slab_factor(D * t_ret)
assert abs(slab - images) < 1e-10
Dt_sink = brentq(lambda x: axial_law(x / a**2) * slab_factor(x) - f, 0.2, 5.0)
D_sink = Dt_sink / t_ret

# Initial disc blurred by a Gaussian along both in-plane axes
sigma = 0.5             # nm
tau_blur = sigma**2 / (2 * a**2)
blurred = profile(solver.r, tau_blur)
for tau in (0.2, tau_ret):
    assert abs(solver.axis(tau, blurred) - axial_law(tau + tau_blur)) < 1e-3
D_blur = D - sigma**2 / (2 * t_ret)

# Discrete hops on a lattice, with the disc area matched to its site count
hop = 0.26              # nm
reach = int(a / hop) + 1
index = np.arange(-reach, reach + 1)
inside = index[:, None]**2 + index[None, :]**2 <= (a / hop)**2
line = ive(np.abs(index), 2 * D * t_ret / hop**2)
lattice_axis = np.sum(np.outer(line, line)[inside])
matched_radius = hop * np.sqrt(inside.sum() / np.pi)
continuum_axis = axial_law(D * t_ret / matched_radius**2)
assert abs(lattice_axis - continuum_axis) < 0.02

# Number fluctuations in a small core, independent vacancies
C0 = 3.0                # nm^-3
core_sample = 1.0       # nm
number_start = C0 * np.pi * a**2 * height
number_core = f * C0 * np.pi * core_sample**2 * height
relative_noise = 1 / np.sqrt(number_core)
D_noise = abs(slope) * f * relative_noise

# Ionized vacancies with free electrons: factor g = (n dmu/dn)/kT
charge = 2
kT = const.k * T_bake
n0 = charge * C0 * 1e27
fermi = const.hbar**2 * (3 * np.pi**2 * n0)**(2 / 3) / (2 * const.m_e)
eta = np.linspace(-12, 40, 521)
y = np.linspace(0, 9, 1801)
integral = trapezoid(2 * y**2 * expit(eta[:, None] - y**2), y, axis=1)
g = 1 / np.gradient(np.log(integral), eta)
band = 2 * (const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5
c_table = 2 / np.sqrt(np.pi) * integral * band / n0
assert c_table[-1] > 1
g_start = np.interp(1.0, c_table, g)
assert abs(g[0] - 1) < 1e-3
assert abs(g_start / (2 * fermi / (3 * kT)) - 1) < 0.02
c_table = np.concatenate(([0.0], c_table))
mobility_factor = 1 + charge * np.concatenate(([1.0], g))
potential = cumulative_trapezoid(mobility_factor, c_table, initial=0)


def nonlinear_failure(flux_potential):
    """Time tau at which the axis reaches f; flux = -grad(flux_potential)."""
    h = 1 / 25
    edges = h * np.arange(201)
    r = edges[:-1] + h / 2

    def rate(t, c):
        flow = np.zeros(len(edges))
        flow[1:-1] = edges[1:-1] * np.diff(flux_potential(c)) / h
        return np.diff(flow) / (r * h)

    def failed(t, c):
        return (9 * c[0] - c[1]) / 8 - f

    failed.terminal = True
    failed.direction = -1
    run = solve_ivp(rate, (0, 1), (r < 1).astype(float), method="LSODA",
                    events=failed, rtol=1e-6, atol=1e-8, lband=1, uband=1)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


tau_neutral = nonlinear_failure(lambda c: c)
assert abs(tau_neutral / tau_ret - 1) < 5e-3
tau_ionized = nonlinear_failure(
    lambda c: np.interp(np.maximum(c, 0), c_table, potential))
overstatement = tau_ret / tau_ionized
assert 1 + charge < overstatement < 1 + charge * g_start

# Temperature of use, from an assumed attempt rate
attempt = 1.0e13        # 1/s


def extrapolate(rate):
    barrier = kT * np.log(rate * hop**2 / D)
    gain = np.exp(barrier / const.k * (1 / T_use - 1 / T_bake))
    return barrier / const.e, t_ret * gain


barrier, t_use = extrapolate(attempt)
barrier_fast, t_use_fast = extrapolate(10 * attempt)
assert abs(t_use_fast / t_use / 10**(T_bake / T_use - 1) - 1) < 1e-9

print(f"filament radius a: {a:.1f} nm")
print(f"oxide thickness: {height:.1f} nm")
print(f"retention time in bake: {t_ret:.1e} s")
print(f"failure fraction f: {f:.2f}")
print(f"bake temperature: {T_bake:.2f} K")
print(f"ln(1/(1-f)): {log_term:.4f}")
print(f"extracted D: {D:.3e} nm2/s = {D * 1e-14:.3e} cm2/s")
print(f"D*t_R: {D * t_ret:.3f} nm2")
print("t/t_R, axial C/C0 by formula, by simulation:")
for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    tau = ratio * tau_ret
    print(f"  {ratio:.1f}  {axial_law(tau):.4f}  {solver.axis(tau):.4f}")
print(f"core radius at 0.5 t_R: {core_half:.2f} nm")
print(f"core radius at 0.9 t_R: {core_late:.2f} nm")
print(f"D if f = 0.3: {diffusivity(a, t_ret, 0.3):.3e} nm2/s")
print(f"D if f = 0.7: {diffusivity(a, t_ret, 0.7):.3e} nm2/s")
print(f"d ln D/df, formula: {slope:.3f}, simulation: {slope_sim:.3f}")
print(f"D from late-time tail: {a**2 / (4 * t_ret * f):.3e} nm2/s")
print(f"tail D / full D: {log_term / f:.3f}")
print(f"cell half-width: {half_width:.1f} nm")
print(f"spreading length sqrt(4 D t_R): {np.sqrt(4 * D * t_ret):.2f} nm")
print(f"absorbing electrodes, mid-height factor: {slab:.3f}")
print(f"D with absorbing electrodes, from mid-height (last section to fail): {D_sink:.3e} nm2/s")
print(f"ratio to extracted D, mid-height only: {D_sink / D:.3f}")
print(f"initial edge blur sigma: {sigma:.2f} nm")
print(f"D with Gaussian-blurred disc: {D_blur:.3e} nm2/s")
print(f"blur correction to D: {100 * (D_blur / D - 1):.1f} %")
print(f"hop length: {hop:.2f} nm")
print(f"axial C/C0, lattice walk: {lattice_axis:.4f}")
print(f"axial C/C0, matched continuum: {continuum_axis:.4f}")
print(f"initial vacancy concentration: {C0 * 1e21:.1e} cm^-3")
print(f"vacancies in filament: {number_start:.0f}")
print(f"sampled core radius: {core_sample:.1f} nm")
print(f"vacancies in sampled core, if uniform at the failure threshold: {number_core:.1f}")
print(f"relative number fluctuation: {100 * relative_noise:.0f} %")
print(f"relative spread in D, linear fixed-time estimate without early-failure bias: {100 * D_noise:.0f} %")
print(f"ionized case, vacancy charge number: {charge}")
print(f"ionized case, Fermi energy: {fermi / const.e:.2f} eV")
print(f"thermal energy in bake: {kT / const.e:.4f} eV")
print(f"ionized case, initial D_eff/D: {1 + charge * g_start:.1f}")
print(f"ionized case, extracted D / bare D: {overstatement:.1f}")
print(f"assumed attempt rate: {attempt:.1e} 1/s")
print(f"inferred barrier: {barrier:.2f} eV")
print(f"temperature of use: {T_use:.2f} K")
print(f"extrapolated retention in use: {t_use:.1e} s")
print(f"barrier for 10x attempt rate: {barrier_fast:.2f} eV")
print(f"retention for 10x attempt rate: {t_use_fast:.1e} s")
print(f"ratio of the two retentions: {t_use_fast / t_use:.2f}")
print("all assertions hold")
```

Output:

```
filament radius a: 2.5 nm
oxide thickness: 5.0 nm
retention time in bake: 1.0e+05 s
failure fraction f: 0.50
bake temperature: 523.15 K
ln(1/(1-f)): 0.6931
extracted D: 2.254e-05 nm2/s = 2.254e-19 cm2/s
D*t_R: 2.254 nm2
t/t_R, axial C/C0 by formula, by simulation:
  0.1  0.9990  0.9990
  0.5  0.7500  0.7501
  1.0  0.5000  0.5000
  2.0  0.2929  0.2929
  10.0  0.0670  0.0670
core radius at 0.5 t_R: 1.93 nm
core radius at 0.9 t_R: 0.93 nm
D if f = 0.3: 4.381e-05 nm2/s
D if f = 0.7: 1.298e-05 nm2/s
d ln D/df, formula: -2.885, simulation: -2.886
D from late-time tail: 3.125e-05 nm2/s
tail D / full D: 1.386
cell half-width: 20.0 nm
spreading length sqrt(4 D t_R): 3.00 nm
absorbing electrodes, mid-height factor: 0.523
D with absorbing electrodes, from mid-height (last section to fail): 1.376e-05 nm2/s
ratio to extracted D, mid-height only: 0.610
initial edge blur sigma: 0.50 nm
D with Gaussian-blurred disc: 2.129e-05 nm2/s
blur correction to D: -5.5 %
hop length: 0.26 nm
axial C/C0, lattice walk: 0.5040
axial C/C0, matched continuum: 0.5030
initial vacancy concentration: 3.0e+21 cm^-3
vacancies in filament: 295
sampled core radius: 1.0 nm
vacancies in sampled core, if uniform at the failure threshold: 23.6
relative number fluctuation: 21 %
relative spread in D, linear fixed-time estimate without early-failure bias: 30 %
ionized case, vacancy charge number: 2
ionized case, Fermi energy: 1.20 eV
thermal energy in bake: 0.0451 eV
ionized case, initial D_eff/D: 36.7
ionized case, extracted D / bare D: 20.8
assumed attempt rate: 1.0e+13 1/s
inferred barrier: 1.71 eV
temperature of use: 358.15 K
extrapolated retention in use: 3.9e+12 s
barrier for 10x attempt rate: 1.81 eV
retention for 10x attempt rate: 1.1e+13 s
ratio of the two retentions: 2.89
all assertions hold
```
